\section*{The Dutta–Horn Relation for Thermally Activated Low-Frequency Noise}

\section{What one spectrum cannot tell}

A transistor's low-frequency noise often follows $1/f^{\alpha}$ with $\alpha$ near one. At a single temperature this does not identify the mechanism. Traps reached by tunnelling through different thicknesses of oxide can give such a spectrum, and so can traps that must climb different energy barriers. If the frequency exponent and the temperature dependence are fitted separately, the two fits may rest on incompatible models of the same traps. A peak of the noise against temperature may also be misread as the signature of a single barrier.

For thermally activated traps the two measurements are linked. With $S(\omega,T)$ the noise spectrum, define
\begin{equation}
\alpha=-\frac{\partial\ln S}{\partial\ln\omega},\qquad
s=\frac{\partial\ln S}{\partial\ln T}.
\end{equation}
The Dutta--Horn relation is
\begin{equation}
\alpha\simeq\alpha_{\rm DH}=1-\frac{s-1}{\ln(\omega\tau_0)},
\label{dh}
\end{equation}
where $\tau_0$ is the prefactor of the relaxation time. The relation is approximate. An identity derived below gives its error.

\section{One trap}

The algebra uses atomic units, $\hbar=e=m_e=1$, and $\theta=k_BT$ is an energy. Let a trap capture an electron at rate $c$ when empty and emit it at rate $r$ when full. The probability $P$ that it is full obeys
\begin{equation}
\frac{dP}{dt}=c(1-P)-rP .
\end{equation}
Its stationary value is $p=c/(c+r)$, and deviations decay with $1/\tau=c+r$. A trap that is full at time zero is full at time $t$ with probability $p+(1-p)e^{-t/\tau}$. The covariance of the occupancy is therefore
\begin{equation}
p\left[p+(1-p)e^{-t/\tau}\right]-p^2=p(1-p)e^{-t/\tau}.
\end{equation}

Let one trapped electron shift the gate voltage by $v$. The one-sided spectrum per hertz is four times the cosine transform of the covariance over positive times. Since $\int_0^\infty e^{-t/\tau}\cos\omega t\,dt=\tau/(1+\omega^2\tau^2)$,
\begin{equation}
S_1=4p(1-p)\,v^2\frac{\tau}{1+\omega^2\tau^2}.
\label{lor}
\end{equation}
Symmetric traps have $c=r$, so $p=1/2$ and $4p(1-p)=1$. They are treated first.

\section{Many traps and an exact identity}

Assume independent traps with
\begin{equation}
\tau=\tau_0e^{E/\theta},
\end{equation}
and let $N(E)\,dE$ be the number in the gate area with barriers in $dE$. Assume also that $N$, $v$ and $\tau_0$ do not depend on temperature. Define
\begin{equation}
x=\ln(\omega\tau),\qquad L=-\ln(\omega\tau_0)>0 .
\end{equation}
Then $x=-L+E/\theta$, or $E=\theta(L+x)$. With $\omega\tau=e^x$ the Lorentzian becomes
\begin{equation}
\frac{\tau}{1+\omega^2\tau^2}
=\frac1\omega\frac{e^x}{1+e^{2x}}
=\frac{\operatorname{sech}x}{2\omega},
\end{equation}
and the spectrum is
\begin{equation}
S=\frac{v^2}{2\omega}\int N(E)\operatorname{sech}x\,dE .
\label{sum}
\end{equation}

Each trap keeps its barrier when $\omega$ or $T$ changes, so we differentiate at fixed $E$:
\begin{equation}
\frac{\partial x}{\partial\ln\omega}=1,\qquad
\frac{\partial x}{\partial\ln T}=-\frac E\theta=-(L+x).
\end{equation}
Let $\langle\cdots\rangle$ be the average over traps with weight $N(E)\operatorname{sech}x$. The derivative of $\operatorname{sech}x$ is $-\tanh x\operatorname{sech}x$, and the factor $1/\omega$ in \eqref{sum} contributes $-1$ to $\partial\ln S/\partial\ln\omega$. Thus
\begin{align}
\alpha&=1+\langle\tanh x\rangle,\label{alpha}\\
s&=\langle(L+x)\tanh x\rangle
=L(\alpha-1)+\langle x\tanh x\rangle .\label{identity}
\end{align}
Solving \eqref{dh} for its error gives
\begin{equation}
\alpha_{\rm DH}-\alpha=\frac{\langle x\tanh x\rangle-1}{L}.
\label{error}
\end{equation}
Within the stated assumptions this holds for any $N(E)$, including a finite set of traps, for which the integral becomes a sum.

Two general results follow. First, $|\tanh x|<1$, so $0<\alpha<2$. If all traps are much faster than the measurement, $x\to-\infty$ and the spectrum is flat. If all are much slower, it falls as $1/\omega^2$. Secondly, $x\tanh x\ge0$, so $\alpha_{\rm DH}-\alpha\ge-1/L$. There is no equally general small upper bound, because traps far from $x=0$ make $x\tanh x$ large.

\section{Why a broad distribution gives the relation}

If $N$ is constant over the contributing barriers, integration by parts gives
\begin{equation}
\int x\tanh x\operatorname{sech}x\,dx
=\int\operatorname{sech}x\,dx=\pi .
\end{equation}
Hence $\langle x\tanh x\rangle=1$, and the error vanishes. The limits of $x$ have been extended to infinity. This requires the barrier at $x=0$,
\begin{equation}
\widetilde E=\theta L=-\theta\ln(\omega\tau_0),
\end{equation}
to lie many $\theta$ inside the range of $N$, since the weight falls as $e^{-|x|}$.

When $N$ varies slowly over a few $\theta$, replacing it by $N(\widetilde E)$ in \eqref{sum}, with $dE=\theta\,dx$ and $\omega=2\pi f$, gives
\begin{equation}
S\simeq\frac{\pi v^2\theta}{2\omega}N(\widetilde E)
=\frac{v^2\theta}{4f}N(\widetilde E).
\label{leading}
\end{equation}
Temperature thus scans the barrier distribution. Differentiation of \eqref{leading} shows the link directly:
\begin{equation}
\alpha-1\simeq\theta\frac{N'(\widetilde E)}{N(\widetilde E)},\qquad
s-1\simeq\widetilde E\frac{N'(\widetilde E)}{N(\widetilde E)}=L(\alpha-1).
\end{equation}
A density that falls with $E$ has more fast traps than slow ones and gives $\alpha<1$. The 1 subtracted from $s$ is the factor $\theta$ in \eqref{leading}: the range of barriers that contribute widens in proportion to temperature.

\subsection{The first correction}

The size of the error requires the integral
\begin{equation}
I(a)=\int_{-\infty}^{\infty}e^{ax}\operatorname{sech}x\,dx,\qquad |a|<1 .
\end{equation}
Integrate around the rectangle between the real axis and the line $\operatorname{Im}x=\pi$. On the upper line $\operatorname{sech}$ changes sign and $e^{ax}$ gains $e^{i\pi a}$. That line is traversed backwards, so the two long sides give $(1+e^{i\pi a})I$. The pole at $i\pi/2$ has residue $-ie^{i\pi a/2}$. Therefore
\begin{equation}
(1+e^{i\pi a})I=2\pi e^{i\pi a/2},\qquad
I(a)=\frac{\pi}{\cos(\pi a/2)} .
\end{equation}
The $a^2$ term of $I=\pi(1+\pi^2a^2/8+\cdots)$ gives $\int x^2\operatorname{sech}x\,dx=\pi^3/4$.

For smooth $N$, integrate the numerator of $\langle x\tanh x\rangle$ by parts, neglecting the exponentially small end terms:
\begin{equation}
\langle x\tanh x\rangle-1=
\frac{\theta\int xN'(\theta(L+x))\operatorname{sech}x\,dx}
{\int N(\theta(L+x))\operatorname{sech}x\,dx}.
\end{equation}
Expand $N'$ about $\widetilde E$. The constant term multiplies an odd integrand and vanishes; the next is $\theta xN''$. To leading order,
\begin{equation}
\langle x\tanh x\rangle-1\simeq
\frac{\pi^2}{4}\,\theta^2\frac{N''(\widetilde E)}{N(\widetilde E)} .
\label{curv}
\end{equation}
The slope of $N$ is thus already included in the relation, and its curvature sets the first error. For a Gaussian density centred at $\widetilde E$, direct differentiation of the spectrum gave a remainder differing from \eqref{curv} by 1.2\% for a standard deviation of $20\theta$ and by 0.31\% for $40\theta$. The fourfold fall is that expected of a next term smaller by $\theta^2/(\text{width})^2$.

\subsection{A steep exponential density}

Let $N\propto e^{aE/\theta_1}$, and evaluate at $\theta=\theta_1$. The weight is $e^{ax}\operatorname{sech}x$ up to a constant. The integral in \eqref{sum} is then proportional to $e^{aL}=(\omega\tau_0)^{-a}$, so $\alpha=1+a$. Integration by parts gives
\begin{equation}
\langle x\tanh x\rangle-1=a\frac{I'(a)}{I(a)}
=\frac{\pi a}{2}\tan\frac{\pi a}{2}.
\end{equation}
For $a=0.3$ this is 0.240. With the value $L=25.8$ used below, the error in $\alpha$ is $0.240/25.8=0.009$, small beside $\alpha-1=0.3$. For an unbounded range of barriers it diverges as $|a|\to1$, where distant traps dominate. A finite range cuts this off: for barriers from 0 to 1.5 eV at 300 K the error is 0.29 at $a=0.9$ and 0.55 at $a=0.99$. In either case, for exponential densities the relation loses accuracy as $\alpha$ approaches 0 or 2.

\section{What agreement proves}

For one trap \eqref{alpha} gives $\alpha=1+\tanh x$, and the error is $(x\tanh x-1)/L$. At $x=1.5$ and $L=25.8$ this is only 0.014, although $\alpha=1.91$ and the spectrum is a single Lorentzian. Agreement at one point therefore does not prove that the distribution is broad. The large value of $L$ makes the relation tolerant. Agreement over a range of temperatures in which $\alpha$ departs clearly from one is stronger evidence for activated relaxation. It fixes $\tau_0$ only roughly, because $\tau_0$ enters through a logarithm.

Pure tunnelling shows how the relation can fail. Take $\tau=\tau_te^{2\kappa z}$ at depth $z$, with a trap density proportional to $e^{0.2(2\kappa z)}$. This is the integral of the last subsection with $a=0.2$, so $\alpha=1.2$. Nothing in this model depends on temperature, so $s=0$. With $L=25.8$, equation \eqref{dh} would give $1-1/25.8=0.96$. Here the frequency exponent carries no information about $s$. If the trap levels are also spread uniformly about the Fermi level, as is usually assumed for oxide traps, the number that fluctuate grows as $\theta$ and $s=1$ for any depth profile. A uniform depth profile then has $\alpha=1$ and satisfies \eqref{dh} although nothing is activated, so agreement with \eqref{dh} at $\alpha\simeq1$ does not distinguish such traps from symmetric activated ones. Activated traps with the same spread of levels and a flat barrier density have $s=2$, as shown below; that difference is worth only $1/L=0.04$ in the exponent.

\section{A silicon transistor from 100 to 400 K}

Consider a silicon MOS transistor with a 5 nm SiO$_2$ gate oxide, a 10 $\mu$m by 1 $\mu$m gate, and $f=10$ Hz. The oxide capacitance is 0.691 $\mu$F/cm$^2$. For charge at the silicon interface, one electron on the gate area $10^{-7}$ cm$^2$ gives
\begin{equation}
v=\frac{1.602\times10^{-19}\ {\rm C}}
{(6.91\times10^{-7}\ {\rm F/cm^2})(10^{-7}\ {\rm cm^2})}
=2.32\ \mu{\rm V}.
\end{equation}
The chosen prefactor is $\tau_0=10^{-13}$ s. The density per barrier energy is $10^{10}$ cm$^{-2}$eV$^{-1}$ from 0 to 1.5 eV, plus a Gaussian peak three times as high, centred at 0.5 eV with standard deviation 0.1 eV. Then
\begin{equation}
L=-\ln(2\pi\times10\times10^{-13})=25.8 .
\end{equation}

The exponents $\alpha$ and $s$ below come from differentiating the directly integrated spectrum.
\begin{center}
\begin{tabular}{cccccc}
$T$ (K)&$\widetilde E$ (eV)&$S$ ($\mu$V$^2$/Hz)&$\alpha$&$s$&$\alpha_{\rm DH}$\\
100&0.222&1.24&1.015&1.390&1.015\\
150&0.333&3.09&1.090&3.357&1.091\\
200&0.445&8.14&1.064&2.616&1.063\\
250&0.556&10.08&0.923&$-1.043$&0.921\\
300&0.667&6.38&0.831&$-3.287$&0.834\\
350&0.778&4.53&0.931&$-0.687$&0.935\\
400&0.889&4.68&0.991&0.804&0.992
\end{tabular}
\end{center}

At 300 K, $\theta=0.02585$ eV and $\widetilde E=0.02585\times25.8=0.667$ eV. The relation gives
\begin{equation}
\alpha_{\rm DH}=1+\frac{-3.287-1}{25.8}=0.834 .
\end{equation}
The direct value is 0.831. The difference is $(\langle x\tanh x\rangle-1)/L=0.0777/25.8=0.003$. The curvature formula \eqref{curv} would give about 0.126 instead of 0.0777. Higher terms matter because the peak's standard deviation is only $3.9\theta$, but division by $L$ keeps the error in $\alpha$ small.

The density at 0.667 eV is $1.746\times10^{10}$ cm$^{-2}$eV$^{-1}$, or 1746 traps per eV in this gate. Equation \eqref{leading} gives
\begin{equation}
S\simeq\frac{(2.32\ \mu{\rm V})^2(0.02585)(1746)}{4(10\ {\rm Hz})}
=6.1\ \mu{\rm V}^2/{\rm Hz},
\end{equation}
against 6.38 from the full integral. Conversely, the density recovered from $S$ is 5\% too high relative to the input.

The exponent passes through one between 200 and 250 K, where the probed barrier crosses the peak of $N$. The noise maximum is displaced from that point because $S$ also contains $\theta$. At a maximum $s=0$, and the relation gives $\alpha=1-1/L=0.96$. The sign of the small error follows the curvature: $\alpha_{\rm DH}$ is low near the top of the density peak and high on its flanks.

\section{Changes needed for real traps}

\subsection{Unequal levels}

Let the two trap states differ in energy by $\varepsilon$, and measure the barrier $V$ from their mean. The rates are
\begin{equation}
\frac{1}{2\tau_0}\exp\left[-\frac{V\pm\varepsilon/2}{\theta}\right].
\end{equation}
With $u=\varepsilon/2\theta$, their sum and ratio give
\begin{equation}
\tau=\frac{\tau_0e^{V/\theta}}{\cosh u},\qquad
4p(1-p)=\operatorname{sech}^2u .
\end{equation}
Let $n(V)$ be the density per barrier energy and per level difference, uniform in $\varepsilon$. Since $d\varepsilon=2\theta\,du$ and $V=\theta(L+x+\ln\cosh u)$,
\begin{equation}
S=\frac{v^2\theta^2}{\omega}\int du\,\operatorname{sech}^2u
\int dx\,\operatorname{sech}x\;n(V).
\end{equation}
There is now a factor $\theta^2$: heating widens both the range of active barriers and the range of levels that fluctuate. For slowly varying $n$ the relation must use $s-2$ in place of $s-1$. More generally, an extra amplitude factor $T^b$ requires $s-1-b$; here $b=1$.

With the same barrier profile at 300 K, direct integration gives $\alpha=0.835$ and $s=-2.22$. Subtracting 2 gives $\alpha_{\rm DH}=0.836$, whereas subtracting 1 gives 0.875. The discrepancy is close to $1/L=0.039$. A temperature-dependent gain between gate voltage and measured current also changes $b$ unless it is divided out.

\subsection{Drifting prefactors and barriers}

Suppose $\tau_0\propto T^{-m}$ and every barrier drifts by $\delta=dE/d\ln T$. Then $\partial x/\partial\ln T=-(L+x)-m+\delta/\theta$, and the steps leading to \eqref{identity} give
\begin{equation}
s=L(\alpha-1)+\langle x\tanh x\rangle
+\left(m-\frac{\delta}{\theta}\right)(\alpha-1).
\end{equation}
At 300 K, $m=2$ shifts $\alpha_{\rm DH}$ by $2(-0.169)/25.8=-0.013$. The local exponent can be much larger if the prefactor is inversely proportional to the surface electron density: in a classical MOS model with an $n^+$ gate and $5\times10^{17}$ cm$^{-3}$ doping, $m\simeq6$ at threshold and $m\simeq14$ at 0.2 V below it, which at the same $\alpha$ and $L$ gives shifts of $-0.04$ and $-0.09$. Assuming $\tau_0$ ten times too long shifts it by $-0.016$.

At fixed gate bias the oxide voltage drifts with temperature, though less than the threshold does: in the same MOS model the threshold moves by $-0.85$ mV/K and the oxide voltage by about 0.2 mV/K or less, with a sign that depends on bias. As a generous estimate, take 1 mV/K across 5 nm and a charge displacement of 0.2 nm. Then $\delta=300(0.001/5)(0.2)=0.012$ eV in magnitude. If the barrier rises on heating, the shift is $+0.003$; if it falls, the sign reverses.

\subsection{Depth and quantum tunnelling}

If an electron must tunnel to the trap before the activated step, the prefactor becomes $\tau_0e^{2\kappa z}$. For an oxide barrier of 3.1 eV and mass $0.5m_e$, $2\kappa=12.8$ nm$^{-1}$. Traps spread uniformly over the first 0.5 nm give $\alpha=0.897$ at 300 K instead of 0.831, with the step $v$ held independent of depth; letting $v$ fall as $1-z/(5\ {\rm nm})$ lowers this to 0.894. With $v$ constant, the relation gives 0.906 with the surface prefactor and 0.893 with the mid-depth one. In this example depth changes $\alpha$ more than it changes the error of the relation. A barrier density recovered with one $\tau_0$ mixes depth with energy.

Activation also fails when the trap tunnels through its own barrier. For a parabolic top of curvature frequency $\omega_b$ and effective mass $M$, the tunnelling exponent at energy $\eta$ below the top is
\begin{equation}
2\int\sqrt{2M\left(\eta-\tfrac12M\omega_b^2q^2\right)}\,dq
=\frac{2\pi\eta}{\omega_b},
\end{equation}
because the integral is the area of a half ellipse. The thermal cost of gaining $\eta$ is $\eta/\theta$. The two are equal at $\theta=\omega_b/2\pi$. If each well is left at rate $(\omega_0/2\pi)e^{-E/\theta}$, the summed rate gives $\tau_0=\pi/\omega_0$. Taking $\omega_b=\omega_0$, the vibration quantum is 0.021 eV and the crossover is at 38 K, below this sweep. The crossover temperature is proportional to the quantum. Network vibrations of SiO$_2$ are stiffer: quanta of 0.056, 0.10 and 0.133 eV give 103, 185 and 246 K. The smooth parabolic top is also an optimistic model. Charge capture is a crossing of two charge-state surfaces. For two harmonic surfaces with equal minima, quantum $\omega_0$ and crossing height $E$, the leading exponent of the multiphonon rate is $-(E/\theta)\tanh w/w$ with $w=\omega_0/4\theta$, which departs from the activated form well above $\omega_0/2\pi$. With this rate, the same density and the same classical $\tau_0$, the error $\alpha_{\rm DH}-\alpha$ is $-0.014$ at 100 K for 0.021 eV; it is $-0.10$ at 100 K and $0.018$ at 300 K for 0.056 eV, and $-0.023$ at 300 K for 0.133 eV. For traps coupled to the stiffer modes, purely activated rates cannot be assumed even at room temperature.

\section{When the gate holds few traps}

The smooth integral describes an ensemble. In one device, the trap number in each small barrier interval is taken as Poisson distributed, with variance equal to its mean. Since $\int\operatorname{sech}^2x\,dx=2$, locally constant $N$ gives
\begin{equation}
\frac{\operatorname{Var}S}{\overline S^{\,2}}
=\frac{2\theta N}{(\pi\theta N)^2}
=\frac{2}{\pi^2\theta N}.
\end{equation}
For a flat 1000 traps per eV at 300 K, the relative standard deviation is 8.9\%; 3000 randomly drawn gates gave 8.7\%. This takes every step $v$ as equal. Unequal steps multiply the result by $\langle v^4\rangle^{1/2}/\langle v^2\rangle$, averaged over traps. For exponentially distributed steps this factor is $\sqrt6$, which gives 22\%. A 100 nm by 50 nm gate has 2000 times less area. At the same areal density the result is $0.0885\sqrt{2000}\simeq4$, so the mean spectrum no longer represents one device.

With the peaked density, the small gate holds 1.13 traps on average, each giving a 4.64 mV step. Among sampled small gates containing at least one trap, the median $|\alpha-1|$ at 300 K is 1.00 and the median $|\alpha_{\rm DH}-\alpha|$ is 0.25. For the large gate these medians are 0.17 and 0.003, and $\alpha$ itself scatters between gates with a standard deviation of 0.04. A typical trap in the small gate lies many $\theta$ from the probed barrier, where $x\tanh x\simeq|x|$. For a single trap, an error of 0.25 means $|x|\simeq1+0.25\times25.8=7.5$, or about 0.19 eV from $\widetilde E$.

\section{The model beside a real device}

The parameters are round choices for a silicon transistor with a fairly thick gate oxide by present logic standards. The prefactor and barrier density of real oxide traps vary widely between processes. The scale of $N$ cancels from $\alpha$ and $s$ but not from $S$ or from the scatter between devices. One volt across the oxide gives 2 MV/cm, below a rough breakdown field of 10 MV/cm. Without a field, the direct-tunnelling exponent through the 5 nm rectangular barrier is 64; a voltage across the oxide tilts the barrier and lowers it somewhat. Real traps need not be symmetric or share one $\tau_0$. In this example, ignoring the level spread when subtracting from $s$ moves the inferred exponent by 0.04, while a 0.5 nm depth spread moves the exponent itself by 0.07. Both exceed the relation's own error of 0.003 at 300 K. Multiphonon corrections to the rate, and a prefactor that follows the carrier density near threshold, can be of the same size or larger.

\section*{Values computed for the example and the checks}
\begin{verbatim}
tau0 = 1.0e-13 s; frequency = 10 Hz; L = 25.793
flat trap density = 1.0e+10 cm^-2 eV^-1, 0 to 1.5 eV
peak: 3 x flat, centre 0.5 eV, sigma 0.1 eV
oxide = 5 nm; capacitance = 0.691 uF/cm2
large gate 10 um x 1 um: step = 2.320 uV
small gate 100 nm x 50 nm: step = 4.640 mV
kT at 300 K = 0.02585 eV
T(K) E(eV) S(uV2/Hz) alpha slope alpha_DH N N_rec (1e10/cm2/eV)
100 0.2223 1.238 1.0148 1.3900 1.0151 1.063 1.067
150 0.3334 3.087 1.0903 3.3569 1.0914 1.749 1.775
200 0.4445 8.140 1.0639 2.6156 1.0626 3.572 3.510
250 0.5557 10.075 0.9227 -1.0432 0.9208 3.569 3.476
300 0.6668 6.383 0.8308 -3.2868 0.8338 1.746 1.835
350 0.7779 4.531 0.9307 -0.6874 0.9346 1.063 1.116
400 0.8891 4.683 0.9914 0.8036 0.9924 1.002 1.010
remainder <x tanh x>-1 at 300 K = 0.0777
relative misfit of curvature term, width 20 kT: 0.01211
relative misfit of curvature term, width 40 kT: 0.00307
exponential density a=0.3: alpha=1.3000, remainder=0.2401
one trap at x=1.5: Dutta-Horn error = 0.01387
Effects at 300 K and 10 Hz:
asymmetric levels: alpha=0.8348, slope=-2.2205
  DH subtracting 1: 0.8751; 2: 0.8364
tau0 ~ T^-2: shift of alpha_DH = -0.0131
tau0 assumed 10 times too long: shift = -0.0163
threshold drift 1 mV/K, charge moves 0.2 nm
  barrier drift dE/dlnT = 0.0120 eV; shift = 0.0030
oxide barrier 3.1 eV, mass 0.5: 2*kappa = 12.757 /nm
depth spread 0-0.5 nm: alpha=0.8967, slope=-1.4249
  DH with surface tau0: 0.9060; mid-depth: 0.8927
pure tunnelling: alpha=1.2000, slope=0.0000, DH=0.9612
trap vibration quantum = 0.0207 eV
tunnelling crossover temperature = 38.2 K
oxide field at 1 V across oxide = 2.0 MV/cm
direct tunnelling exponent through oxide = 63.8
flat density, large gate: traps per eV = 1000
  relative scatter of S: sampled 0.0874, formula 0.0885
large gate: median |alpha-1| = 0.1666, |DH error| = 0.0031
small gate: mean number of traps = 1.126
  with traps: median |alpha-1| = 1.0000, |DH error| = 0.2543
\end{verbatim}
